# How a Cubic Supercell Shifts a Neutral Diatomic's Harmonic Force Constant

## The situation

A plane-wave calculation of a single molecule that uses the ordinary periodic Coulomb interaction, not one truncated to a single cell, is in fact a calculation of a crystal. The molecule sits in a box, the box is repeated without end, and when the bond is stretched by a small amount, the bond in every box stretches with it. A polar molecule feels the electric field of its images, and that field changes with the bond length. The curvature of the computed energy is therefore not the force constant of the free molecule.

The question is how large the difference is at leading order in the inverse cell volume. The answer depends on where the curvature is taken. At a fixed bond length the shift contains the dipole moment and its derivatives and nothing else. At the minimum of each energy curve, where a harmonic force constant is normally defined, the cell has also moved the minimum, and anharmonicity adds a term of the same order.

## Conventions and assumptions

Atomic units are used in the algebra. The cell is a simple cube of edge $L$ and volume $V=L^3$. The molecule is neutral, has bond length $R$ and keeps a fixed orientation. Its isolated energy is $E(R)$ and its dipole moment along the axis is $p(R)$. Primes are derivatives with respect to $R$. At the isolated minimum $R_0$,

$$E'(R_0)=0,\qquad k=E''(R_0),\qquad g=E'''(R_0).$$

A shift is always the periodic value minus the isolated value. Three assumptions enter:

- The densities of neighbouring molecules do not overlap. Kinetic energy and a semilocal exchange-correlation energy then separate into one part per molecule; Hartree-Fock exchange is kept within each molecule. The images act through the Hartree interaction alone.
- The zero-wavevector term of the Hartree sum is omitted, so the mean electric field in the crystal is zero.
- There is one molecule per cell, so all images have the same $R$.

## The potential of the images

A unit point charge repeated on the lattice, with a uniform background that neutralizes it, has the potential

$$\phi(\mathbf r)=\frac{4\pi}{V}\sum_{\mathbf G\neq0}\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2},\qquad \nabla^2\phi=-4\pi\sum_{\mathbf T}\delta(\mathbf r-\mathbf T)+\frac{4\pi}{V},$$

where $\mathbf G$ and $\mathbf T$ are reciprocal and direct lattice vectors. The last term is the missing $\mathbf G=0$ part of the delta functions. Remove the charge at the origin by defining $\psi=\phi-1/r$. Since $\nabla^2(1/r)=-4\pi\delta(\mathbf r)$, and the nearest image lies at distance $L$,

$$\nabla^2\psi=\frac{4\pi}{V}\qquad (r<L).$$

One solution is $2\pi r^2/(3V)$, because $\nabla^2r^2=6$. What remains satisfies Laplace's equation in the ball $r<L$ and can be expanded in regular solid harmonics of degree $l$. The cube restricts them:

- Inversion symmetry removes odd $l$.
- For $l=2$, a quadratic form with cubic symmetry must be a multiple of $r^2$. A harmonic form must also have zero Laplacian, so the multiple is zero.
- For $l=4$ there is the form $x^4+y^4+z^4-\tfrac35r^4$. Its Laplacian is $12r^2-\tfrac35\cdot20r^2=0$, as required.

Hence

$$\psi(\mathbf r)=c_0+\frac{2\pi r^2}{3V}+\frac{a}{L^5}\left(x^4+y^4+z^4-\tfrac35r^4\right)+\dots$$

An Ewald evaluation of the potential gives $a=7.77$. The next harmonic has $l=6$ and a coefficient of order $L^{-7}$.

## The energy of the dipole lattice

Let $\rho(\mathbf r)$ be the charge density of one molecule, nuclei included. Its interaction with the images, per cell, is

$$W=\frac12\iint\rho(\mathbf r)\rho(\mathbf r')\,\psi(\mathbf r-\mathbf r')\,d^3r\,d^3r'.$$

The factor one half shares each pair interaction between two cells. The constant $c_0$ contributes $\tfrac12c_0Q^2$, where $Q=\int\rho\,d^3r=0$. In the quadratic term, write

$$|\mathbf r-\mathbf r'|^2=r^2+r'^2-2\,\mathbf r\cdot\mathbf r'.$$

The term $r^2$ is multiplied by $\int\rho(\mathbf r')\,d^3r'=0$, and $r'^2$ vanishes in the same way. The cross term gives $-2\,\mathbf p\cdot\mathbf p=-2p^2$. Therefore

$$W=\frac12\cdot\frac{2\pi}{3V}\cdot(-2p^2)+O(L^{-5})=-\frac{2\pi p^2}{3V}+O(L^{-5}).$$

The sign has a direct meaning. The same expansion gives the potential of the images at the molecule as a constant minus $4\pi\,\mathbf p\cdot\mathbf r/(3V)$, which is a uniform field

$$\mathbf F=\frac{4\pi}{3V}\mathbf p .$$

It points along the dipole, and $W=-\tfrac12\mathbf p\cdot\mathbf F$ is negative. Neither the magnitude of $\mathbf F$ nor its angle to the dipole depends on how the molecule is oriented in the cube, so at this order there is no torque.

Neutrality and cubic symmetry are both essential. For a charged molecule the terms in $c_0$ and $r^2$ survive. In a non-cubic cell an $l=2$ term generally survives in $\psi$ and can change the dipole energy already at order $1/V$. A mean field other than zero would add to $\mathbf F$.

## Why the isolated dipole is sufficient

The electrons respond to the field, so the density in the crystal is not the isolated one. In a mean-field theory the energy is the minimum of a functional $E_{\rm iso}[\rho]+W[\rho]$, and $W$ is of order $1/V$. The density therefore changes by an amount of order $1/V$. Because $E_{\rm iso}$ is stationary at the isolated density, this change costs an energy of order $1/V^2$. It alters $W$ at order $1/V^2$ too. To first order in $1/V$, $W$ may thus be evaluated with the isolated density.

The response term can be found for a dipole with linear polarizability $\alpha$ along the bond. Put $c=4\pi/(3V)$ and let $p_0$ be the isolated dipole. Creating a dipole $p$ costs $(p-p_0)^2/(2\alpha)$, so the energy change is

$$w(p)=\frac{(p-p_0)^2}{2\alpha}-\frac{c\,p^2}{2}.$$

The condition $w'(p)=0$ reads $p-p_0=c\alpha p$, hence $p=p_0/(1-c\alpha)$, which is a minimum for $c\alpha<1$. Inserting $p-p_0=c\alpha p$,

$$w=\frac{c^2\alpha p^2}{2}-\frac{c\,p^2}{2}=-\frac{c\,p^2(1-c\alpha)}{2}=-\frac{c}{2}\,\frac{p_0^2}{1-c\alpha}.$$

The correction to the leading energy is the fraction $c\alpha$ of it, so it falls as $L^{-6}$.

## The shift at fixed bond length

The periodic energy curve is now

$$E_{\rm per}(R)=E(R)-\frac{c}{2}\,p(R)^2+O(L^{-5}),\qquad c=\frac{4\pi}{3V}.$$

Two differentiations use $(p^2)'=2pp'$ and $(p^2)''=2(p'^2+pp'')$:

$$E_{\rm per}'=E'-c\,pp',\qquad E_{\rm per}''=E''-c\,(p'^2+pp'').$$

At the same bond length, the force constant therefore shifts by

$$\boxed{\Delta k_{\rm fixed}=-\frac{4\pi}{3V}\left(p'^2+p\,p''\right)}$$

The two terms have different origins. Suppose that the images were frozen with dipole $p_0=p(R_0)$ and one molecule alone vibrated. It would have the energy $-p(R)\,c\,p_0$ in their fixed field, with curvature $-c\,p_0p''$. The term $-c\,p'^2$ is absent in that case. It arises because the image dipoles change in step with the molecule.

The sign of the total is not fixed in general. It is negative when $p'^2+pp''>0$, that is, when $p^2$ curves upward. For rigid charges $\pm q$, $p=qR$ and the shift is $-4\pi q^2/(3V)$.

## The shift between the two minima

The periodic curve has slope $-c\,pp'$ at $R_0$, so $R_0$ is not its minimum. Let the minimum be at $R_0+\delta R$. To first order in $1/V$,

$$0=E_{\rm per}'(R_0+\delta R)=k\,\delta R-c\,pp'\quad\Rightarrow\quad \delta R=\frac{4\pi}{3V}\,\frac{p\,p'}{k}.$$

If stretching increases the magnitude of the dipole, then $pp'>0$ and the bond lengthens, since a larger dipole gains more energy in the field of its images.

At the new minimum the isolated part of the curvature is $E''(R_0+\delta R)=k+g\,\delta R$ to first order. The dipole part is already of order $1/V$, so it may be evaluated at $R_0$. Together,

$$\Delta k_{\rm relaxed}=g\,\delta R-c\,(p'^2+pp''),$$

or, with $\delta R$ inserted,

$$\boxed{\Delta k_{\rm relaxed}=-\frac{4\pi}{3V}\left(p'^2+p\,p''-\frac gk\,p\,p'\right)}$$

The additional term is of the same order in $1/V$ as the others and cannot be dropped by making the cell larger. It vanishes if $g=0$, if $p=0$, or if the dipole is stationary at $R_0$.

A Morse curve with rigid charges gives a simple estimate of its size. Expanding $D(1-e^{-bx})^2=D(b^2x^2-b^3x^3+\dots)$ with $x=R-R_0$ gives $k=2Db^2$ and $g=-6Db^3$, so $g/k=-3b$. With rigid charges, $p=qR_0$ and $p'=q$, and

$$\Delta k_{\rm relaxed}=-\frac{4\pi q^2}{3V}\,(1+3bR_0).$$

In this model the anharmonic term exceeds the fixed-length shift whenever $3bR_0>1$, that is, whenever the bond is longer than a third of the Morse decay length $1/b$.

## Lithium fluoride: the isolated molecule

The example is the LiF molecule in restricted Hartree-Fock theory with the 6-31G* basis, taken with five spherical d functions per atom. Energies and dipoles at five bond lengths, spaced by 0.03 angstrom around the minimum, were interpolated by a quartic polynomial to obtain the derivatives. The polarizability follows from the change of the dipole in a weak uniform field. With the dipole counted positive from F to Li:

- $R_0=1.557$ angstrom
- $k=20.52$ eV/angstrom², $g=-115.4$ eV/angstrom³
- $p=1.286\ e$ angstrom, $p'=0.860\ e$, $p''=0.126\ e$/angstrom
- $\alpha=0.819$ angstrom³, as a polarizability volume

The third derivative is the value most sensitive to the interpolation. Seven or nine points with the same spacing give $g=-114.9$ eV/angstrom³, which makes the relaxed shift from the formula 0.4 percent smaller in magnitude. The periodic results below use the same five points and carry nearly the same error, so the comparison with the formula is hardly affected. The values also depend on the form of the d functions. With the six Cartesian d functions of the usual 6-31G* definition, $R_0=1.555$ angstrom, $k=20.04$ eV/angstrom², $g=-110.3$ eV/angstrom³ and $p''=0.179\ e$/angstrom. The shifts from the formulas at $L=10$ angstrom then become −0.058 (fixed) and −0.425 (relaxed) eV/angstrom², in place of the −0.054 and −0.429 found below.

The three terms in the bracket are

$$p'^2=0.740\,e^2,\qquad pp''=0.161\,e^2,\qquad -\frac gk\,pp'=\frac{115.4}{20.52}\,(1.286)(0.860)\,e^2=6.22\,e^2.$$

The anharmonic term is $6.22/0.901=6.9$ times the sum of the other two.

For $L=10$ angstrom the prefactor $4\pi/(3V)$, with one hartree bohr converted to 14.40 eV angstrom, is

$$\frac{4\pi}{3}\cdot\frac{14.40}{1000}=0.0603\ \text{eV/angstrom}^2\ \text{per}\ e^2 .$$

The formulas then give

$$\Delta k_{\rm fixed}=-0.0603\times0.901=-0.0543\ \text{eV/angstrom}^2=-0.87\ \text{N/m},$$

$$\Delta k_{\rm relaxed}=-0.0603\times7.12=-0.429\ \text{eV/angstrom}^2=-6.88\ \text{N/m},$$

and a bond lengthening of $0.0603\times1.106/20.52=0.0032$ angstrom. At $L=20$ angstrom each of these is eight times smaller.

## Lithium fluoride: the periodic molecule

For comparison, the Hartree-Fock equations were also solved self-consistently with the full Hartree interaction of the lattice. The part due to the images was found by a sum in reciprocal space, using the Fourier transforms of the orbital products and of the nuclear charges, from which the contribution of the home cell was subtracted analytically. This part was then added to the ordinary Coulomb integrals of the isolated molecule. No expansion in powers of $r$ enters. Exchange was kept within one molecule.

The bond direction matters beyond the leading order, so two directions were used. One is the cube edge. The other is the unit vector $\mathbf u=(0.350,\,0.350,\,0.869)$, for which the $l=4$ contribution vanishes, as shown in the next part. The computed shifts in eV/angstrom² are:

| $L$ (angstrom) | kind | formula | along $\mathbf u$ | along edge |
|---|---|---|---|---|
| 10 | fixed | −0.0543 | −0.0551 | −0.0637 |
| 10 | relaxed | −0.429 | −0.434 | −0.468 |
| 20 | fixed | −0.00679 | −0.00681 | −0.00707 |
| 20 | relaxed | −0.0537 | −0.0537 | −0.0548 |

Along $\mathbf u$, the computed shifts exceed the formulas in magnitude by 1.4 percent (fixed) and 1.0 percent (relaxed) of the formula values at 10 angstrom, and by 0.2 and 0.1 percent at 20 angstrom. Using the fixed-length formula for the relaxed force constant would account for about one eighth of the shift.

With fixed masses the frequency is proportional to $\sqrt k$, so a small shift obeys $\Delta\omega/\omega=\Delta k/(2k)$. The computed relaxed shifts along $\mathbf u$ lower the frequency by 1.06 percent at 10 angstrom and by 0.13 percent at 20 angstrom.

## What the leading order leaves out

**Orientation.** Write the image energy with the autocorrelation of the density, $C(\mathbf s)=\int\rho(\mathbf r)\rho(\mathbf r+\mathbf s)\,d^3r$:

$$W=\frac12\int C(\mathbf s)\,\psi(\mathbf s)\,d^3s .$$

For a closed-shell diatomic, $C$ is symmetric about the bond direction $\mathbf u$. The $l=4$ part of $\psi$ may then be averaged over rotations about $\mathbf u$. The average is an axially symmetric harmonic of degree four, hence proportional to the Legendre polynomial $P_4(\cos\theta)$, where $\theta$ is the angle between $\mathbf s$ and $\mathbf u$. On the axis, where $P_4=1$, the averaging changes nothing, and this fixes the factor:

$$W_4=\frac{a}{2L^5}\left(u_x^4+u_y^4+u_z^4-\tfrac35\right)\int C(\mathbf s)\,s^4P_4(\cos\theta)\,d^3s .$$

The bracket does not depend on $R$, so it multiplies the force constant too. It is $\tfrac25$ along a cube edge. It vanishes when $u_x^4+u_y^4+u_z^4=\tfrac35$. Taking $u_x^2=u_y^2=t$ and $u_z^2=1-2t$ gives

$$2t^2+(1-2t)^2=\tfrac35\quad\Rightarrow\quad 6t^2-4t+\tfrac25=0,\qquad t=\frac{4-\sqrt{6.4}}{12}=0.1225,$$

which is the direction used above. For the edge direction, the fixed-length shift differs from the formula by 17 percent at 10 angstrom and 4 percent at 20 angstrom. The difference between the two directions falls by a factor $2^{5.04}$ when $L$ doubles, close to the $2^5$ of the $l=4$ term.

**Polarization.** At 10 angstrom, $c\alpha=4\pi(0.819)/(3\times1000)=0.0034$. The leading dipole energy is $-0.04985$ eV; division by $1-c\alpha$ makes it $-0.05002$ eV, and the self-consistent value along $\mathbf u$ is also $-0.05002$ eV. In the force constant, the response term is $-\tfrac12c^2(\alpha p^2)''$, which contains derivatives of $\alpha$. Constant $\alpha$ would change the fixed-length shift by the same 0.34 percent, less than the 1.4 percent found. The excess falls from 1.4 to 0.17 percent of the formula value when $L$ doubles, close to the factor of eight expected of an $L^{-6}$ term beside an $L^{-3}$ term. The bond-length dependence of $\alpha$ supplies most of the rest: with $\alpha$ computed at each bond length, the response term amounts to 1.34 percent of the formula value at 10 angstrom.

## Using the result

A force constant obtained at the periodic minimum is corrected by subtracting $\Delta k_{\rm relaxed}$. One obtained at the isolated bond length is corrected by subtracting $\Delta k_{\rm fixed}$. A third way is to add $2\pi p(R)^2/(3V)$ to the periodic energy at each bond length before locating the minimum. This restores the isolated curve to leading order and needs no separate value of $g$.

For LiF in the 10 angstrom cell, subtracting $\Delta k_{\rm relaxed}$ leaves an error of 0.02 percent of $k$ along $\mathbf u$ and 0.19 percent along the edge. Without a correction, the leading formula puts the error below 0.1 percent of $k$ when

$$L^3>\frac{0.429\times1000}{0.001\times20.52}\ \text{angstrom}^3,\qquad L>27.6\ \text{angstrom}.$$

This length belongs to LiF at this level of theory and to a cubic cell with zero mean field.

The real LiF molecule has a bond length of roughly 1.6 angstrom and a dipole of roughly $1.3\,e$ angstrom, close to the values used. Its force constant is roughly 16 eV/angstrom², well below the computed 20.5. Most of that gap comes from the small basis: Hartree-Fock theory with the larger def2-TZVPPD basis gives $k=16.4$ eV/angstrom², $g=-84.8$ eV/angstrom³ and $\alpha=1.08$ angstrom³. The dipole derivatives move as well, $p'$ from 0.860 to 0.936 $e$ and $p''$ from 0.13 to 0.08 $e$/angstrom, and the fixed-length shift from the formula at 10 angstrom goes from −0.054 to −0.059 eV/angstrom². In the relaxed shift two changes partly cancel: $g/k$ falls in magnitude by 7 to 8 percent, while $pp'$ grows by about 14 percent. The relaxed shift from the formula at 10 angstrom therefore changes only from −0.43 to −0.45 eV/angstrom². The cell edge needed for an error below 0.1 percent of $k$ rises from 27.6 to 30.2 angstrom. The def2-TZVPPD values are themselves not converged to the last digit: def2-QZVPPD raises $k$ to 16.6 eV/angstrom² and the magnitude of $g$ by about 1 eV/angstrom³, while the relaxed shift stays at −0.45 eV/angstrom² and the cell edge near 30 angstrom. Electron correlation, including dispersion between images, and relativity are left out in both cases. The numbers therefore measure the cell error of this model molecule, not the vibration of the real one to the same precision.
